# Effective Spin Lifetime from the Half-Width of a Hanle Curve

## Problem

Circularly polarised light, travelling along $z$, continuously excites a p-type GaAs film at 10 K. The electrons are created with a mean spin along $z$, and their luminescence, observed along the same axis, is partly circularly polarised. A magnetic field $B$ perpendicular to $z$ reduces this polarisation: this is the Hanle effect. The curve of polarisation against field is a Lorentzian centred on $B=0$. It falls to half its peak value at $B_h=0.100\pm0.005$ T, measured from the centre. The electron g-factor is $g=-0.44\pm0.01$.

(a) Derive the shape of the curve and find the lifetime that its width determines, with its error.

(b) A separate measurement gives a recombination time of 0.50 ns. Find the spin relaxation time.

## Hints

1. An electron's contribution to the spin signal can end in two ways. What happens to the two rates?
2. Write one balance equation for the spin density, including precession, and set its time derivative to zero.
3. At half height, through what angle does a spin turn in one lifetime?
4. Does the width of the curve contain enough information to separate the two ways of losing spin?

## Full solution

### From polarisation to spin

Let $\mathbf S$ be the mean electron spin in units of $\hbar$, so that its magnitude is at most $1/2$. Let $I_+$ and $I_-$ be the intensities of the two circular polarisations, and $\rho=(I_+-I_-)/(I_++I_-)$.

Assume that the holes are unpolarised and that the emission process is unaffected by the field. The difference $I_+-I_-$ is then linear in the electron density and in the components of the spin density. For a film grown along [001], symmetry removes most of these terms:

- Reflection in a plane containing $z$ exchanges the two polarisations but leaves the density unchanged, so the density cannot contribute to the difference.
- A half-turn about $z$ reverses $S_x$ and $S_y$ but leaves the polarisations unchanged, so these components cannot contribute either.

What remains is a difference proportional to $nS_z$. The sum $I_++I_-$ is unchanged by both operations, while the reflection reverses $S_z$ and the half-turn reverses $S_x$ and $S_y$, so the sum is proportional to $n$ alone. Dividing gives $\rho=C S_z$, with $C$ independent of field. Hence $\rho(B)/\rho(0)=S_z(B)/S_z(0)$, and $C$ need not be known. For $z$ along [110] or [111] the half-turn is not a symmetry of GaAs, but in unstrained bulk material the cubic symmetry leads to the same proportionality.

### The balance equation

Put the field along $x$. The Zeeman Hamiltonian is
$$H=g\mu_B B S_x=\hbar\Omega S_x,\qquad \Omega=\frac{g\mu_B B}{\hbar}.$$
The equation of motion $d\mathbf S/dt=(i/\hbar)[H,\mathbf S]$, with $[S_x,S_y]=iS_z$ and $[S_x,S_z]=-iS_y$, gives the precession terms
$$\frac{dS_y}{dt}=-\Omega S_z,\qquad \frac{dS_z}{dt}=\Omega S_y .$$

Let electrons be generated at rate $G$ per unit volume with initial mean spin $S_i$ along $z$. They recombine in a time $\tau$ that does not depend on their spin. The surviving electrons lose their spin in a time $\tau_s$, taken to be the same for all spin directions. The density $n$ and the spin density $\mathbf s=n\mathbf S$ obey
$$\frac{dn}{dt}=G-\frac n\tau,$$
$$\frac{ds_y}{dt}=-\Omega s_z-\frac{s_y}{\tau}-\frac{s_y}{\tau_s},\qquad
\frac{ds_z}{dt}=GS_i+\Omega s_y-\frac{s_z}{\tau}-\frac{s_z}{\tau_s}.$$
Recombination removes the electron together with its spin, while relaxation removes the spin alone. Both reduce $\mathbf s$, so their rates add:
$$\frac1{T_s}=\frac1\tau+\frac1{\tau_s}.$$
This $T_s$ is the effective spin lifetime. It is shorter than either $\tau$ or $\tau_s$.

### Steady state

Setting $ds_y/dt=0$ gives $s_y=-\Omega T_s s_z$. Substitution into $ds_z/dt=0$ gives
$$GS_i-\Omega^2T_s s_z-\frac{s_z}{T_s}=0 .$$
Multiplying by $T_s$ and solving for $s_z$,
$$s_z=\frac{GS_iT_s}{1+\Omega^2T_s^2}.$$
The steady density is $n=G\tau$, whatever the field. Dividing by it,
$$S_z(B)=\frac{S_z(0)}{1+\Omega^2T_s^2},\qquad S_z(0)=S_i\frac{T_s}{\tau}.$$

The same result follows from following individual spins. Spins created a time $t$ ago have turned through $\Omega t$, and a fraction $e^{-t/T_s}$ of their original spin density survives. Adding all ages,
$$s_z=GS_i\int_0^\infty e^{-t/T_s}\cos(\Omega t)\,dt
=GS_i\,\mathrm{Re}\,\frac{1}{1/T_s-i\Omega}
=\frac{GS_iT_s}{1+\Omega^2T_s^2}.$$
The curve falls because spins of different ages point in different directions and partly cancel. In this model the field does not shorten the life of any spin.

### Reading the width

Half height requires $\Omega^2T_s^2=1$, which is a turn of one radian in one lifetime. Therefore
$$\frac{|g|\mu_BB_h}{\hbar}T_s=1,\qquad T_s=\frac{\hbar}{|g|\mu_BB_h}.$$
The sign of $g$ sets the sense of rotation and so the sign of $s_y$, but it does not affect $s_z$. With the given values,
$$T_s=\frac{1.05457\times10^{-34}\ \mathrm{J\,s}}{0.44\times(9.27401\times10^{-24}\ \mathrm{J/T})\times0.100\ \mathrm T}
=\frac{1.05457\times10^{-34}}{4.0806\times10^{-25}}\ \mathrm s=0.258\ \mathrm{ns}.$$

Since $T_s$ is inversely proportional to both $|g|$ and $B_h$, small independent errors combine as
$$\frac{\delta T_s}{T_s}=\sqrt{\left(\frac{0.005}{0.100}\right)^2+\left(\frac{0.01}{0.44}\right)^2}=5.5\,\%.$$
The answer to (a) is $T_s=0.258\pm0.014$ ns, or about 0.26 ns. The definition of the width matters: if 0.1 T were the full width at half maximum, the lifetime would be 0.517 ns.

The formula was tested against a steady-state equation for the $2\times2$ spin density matrix, in which recombination and spin relaxation enter as separate processes. With $\tau=0.50$ ns and $\tau_s=0.535$ ns, a search for the half-height point returned 0.100000 T. The calculated polarisation ratios at 0.05, 0.10, 0.20 and 0.30 T were 0.8, 0.5, 0.2 and 0.1, as the Lorentzian requires.

### Separating the two times

The normalised curve depends on $\tau$ and $\tau_s$ through $T_s$ alone, so its width cannot separate them. For example, the pairs $(\tau,\tau_s)=(0.50,0.535)$ ns and $(1.00,0.349)$ ns give the same half-width. The measured recombination time supplies the missing information:
$$\frac1{\tau_s}=\frac1{T_s}-\frac1\tau=(3.869-2.000)\ \mathrm{ns^{-1}}=1.869\ \mathrm{ns^{-1}},\qquad \tau_s=0.535\ \mathrm{ns}.$$

This number is less certain than $T_s$. Differentiating at fixed $\tau$ gives $\delta\tau_s/\tau_s^2=\delta T_s/T_s^2$, so the relative error is multiplied by $\tau_s/T_s\approx2.1$ and becomes about 11 %. The answer to (b) is $\tau_s\approx0.54\pm0.06$ ns, before any error in $\tau$ is included.

Two limits show what a Hanle width measures. If $\tau\ll\tau_s$, then $T_s\approx\tau$ and the width gives the recombination time, with little information about relaxation. If $\tau_s\ll\tau$, then $T_s\approx\tau_s$, but the signal is weak because $S_z(0)=S_iT_s/\tau$ is small. The present film lies between these limits. If its zero-field mean spin is 0.10, the initial spin must be $S_i=0.10\times0.50/0.2584=0.193$, which is below the limit of $1/4$ that the optical selection rules set for excitation near the band edge of bulk GaAs.

### The model and a real film

The value $|g|\approx0.44$ is appropriate to electrons near the conduction-band edge of GaAs at low temperature. The half-width, recombination time, mean spin and mobility used here are round model values, not data from a particular film.

The conversion from width to lifetime depends on temperature through $g$. Near room temperature $|g|$ is roughly 0.3, and the same half-width would then mean $T_s\approx0.38$ ns.

Two other effects are small at 10 K and 0.1 T, apart from any action through the nuclei, which Variation 2 considers. Thermal alignment produces a mean spin of at most 0.00074, the equilibrium value, directed along the field and so perpendicular to the detection axis. For a mobility of 3000 cm²/(V s), an electron turns through a cyclotron angle of 0.03 rad between collisions. If relaxation comes from spin-orbit fields that follow the electron's motion, the expected relative change in its rate is the square of this angle, $9\times10^{-4}$, times a numerical factor that depends on the form of these fields. For the cubic spin-orbit field of bulk GaAs and isotropic scattering, the factor is 4 for a field along [100] and between 4 and 6 for a field along [110] or [111]. If this mechanism supplied all the relaxation, the orbital motion would also shift the precession rate by about 0.4 %. Both changes remain well below 1 %. This estimate is rough, because at 10 K and this mobility the mean free path is shorter than the electron wavelength. At these values the mechanism alone would also give a relaxation time of hundreds of nanoseconds or more, so a time of 0.5 ns must come mainly from another process, such as exchange with holes.

The derivation also assumes that the applied field is the whole field acting on the electrons. Variation 2 treats this case.

## Variation 1: a quantum well with anisotropic relaxation

**Question.** In a (001) quantum well, let relaxation come from a fluctuating spin-orbit field that lies in the plane, with uncorrelated components of equal mean square along $x$ and $y$. Keep $|g|=0.44$, $\tau=0.50$ ns and a relaxation time of 0.535 ns for spin along $z$. What does the Hanle width measure?

**Solution.** A fluctuating field component does not relax spin parallel to itself. Spin along $z$ is relaxed by both field components, but spin along $y$ is relaxed by the $x$ component alone. The relaxation time along $y$ is therefore twice as long, 1.07 ns. Including recombination, the effective lifetimes are $T_z=0.258$ ns and $T_y=0.341$ ns.

The steady-state equations now give $s_y=-\Omega T_ys_z$ and
$$s_z=\frac{GS_iT_z}{1+\Omega^2T_yT_z},\qquad B_h=\frac{\hbar}{|g|\mu_B\sqrt{T_yT_z}}.$$
The width measures the geometric mean, $\sqrt{T_yT_z}=0.297$ ns, which is 15 % above $T_z$. The half-width is 0.087 T instead of 0.100 T. The curve is still a Lorentzian, so its shape gives no warning of the anisotropy. In a real well, $g$ also depends on well width and field direction, and the value for the in-plane field must be used.

## Variation 2: a slightly misaligned field

**Question.** The field is $\varepsilon=1^\circ$ away from perpendicular, the helicity of the light is constant, and the zero-field mean spin is 0.10. How much can this disturb the measurement?

**Solution.** The spin component along the field does not precess. Apart from thermal alignment, it keeps the value $S_B=0.10\sin1^\circ=0.00175$ at all fields. Projected back onto $z$, it leaves a fraction $\sin^2\varepsilon\approx3\times10^{-4}$ of the zero-field signal at high field, which is negligible.

Its effect on the nuclei is larger. In a hyperfine flip-flop, an electron spin turns down while a nuclear spin rises from $m$ to $m+1$, or the reverse. A flip-flop changes the electron's Zeeman energy, so the rate constants of the two directions differ by a Boltzmann factor. At 0.1 T and 10 K this factor differs from 1 by about 0.003, compared with $4S_B=0.007$. It is neglected here, so the result is a rough estimate. If nothing else relaxes the nuclei, balance between the two directions then requires
$$\left(\tfrac12+S_B\right)p_m=\left(\tfrac12-S_B\right)p_{m+1},\qquad
\frac{p_{m+1}}{p_m}=\frac{1+2S_B}{1-2S_B}\approx1+4S_B .$$
To first order, $p_m\propto1+4S_Bm$, so $\langle m\rangle=4S_B\langle m^2\rangle_0$, where the subscript denotes equal populations. The nuclei of GaAs have spin $I=3/2$, for which $\langle m^2\rangle_0=5/4$. Therefore
$$\frac{\langle m\rangle}{I}=\frac{5S_B}{3/2}=\frac{10}{3}S_B=0.58\,\% .$$

Fully polarised nuclei in GaAs act on the electron spin like a field of roughly 5 T. The nuclear field can therefore reach about 29 mT, or 29 % of the half-width. Within this estimate it is an upper limit, because other nuclear relaxation reduces it.

Once the applied field is well above the small fields that nuclei exert on one another, the nuclear field lies along the field axis. Its direction is set by $S_B$ and does not reverse with $B$. It therefore shifts the two flanks of the curve in the same direction. At the upper limit, the half-height points lie about 71 mT and 129 mT from zero. Reading one flank alone would give a lifetime of about 0.36 ns or 0.20 ns, while, in this estimate, half the distance between the two points still gives 0.1 T. The neglected Boltzmann factor reverses with the field. Including it and the thermal electron spin would reduce this half-distance by about 6 %, so using both flanks removes most of the error but not all of it. Alternating the helicity faster than the nuclei can respond makes the average of the optically created $S_B$ vanish and prevents the nuclear field caused by the tilt from building up. The thermal part remains, even in an exactly perpendicular field. If nothing else relaxes the nuclei, it still narrows the curve by about 6 %, which is comparable with the quoted error of $T_s$.

The main values used here are collected in the numerical output below.

## Table of computed values

```
Half-width at half-maximum: 0.100 T
Error of half-width: 0.005 T
g-factor: -0.44, error 0.01
hbar: 1.05457e-34 J s
Bohr magneton: 9.27401e-24 J/T
Zeeman splitting at half-width: 4.0806e-25 J
Zeeman splitting at half-width: 2.547 ueV
Precession rate at half-width: 3.869 rad/ns
Effective spin lifetime T_s: 0.2584 ns
Effective spin lifetime T_s: 258.4 ps
Relative error of T_s: 5.5 %
Error of T_s: 0.014 ns
T_s if 0.1 T were the full width: 0.517 ns
Half-width from master equation: 0.100000 T
Polarisation ratio at 0.05 T (master eq.): 0.8000
Polarisation ratio at 0.10 T (master eq.): 0.5000
Polarisation ratio at 0.20 T (master eq.): 0.2000
Polarisation ratio at 0.30 T (master eq.): 0.1000
Recombination time tau: 0.50 ns
Spin relaxation time tau_s: 0.535 ns
Zero-field mean spin: 0.100 (units of hbar)
Implied initial mean spin: 0.193 (units of hbar)
Other pair, tau: 1.00 ns, tau_s: 0.349 ns
Half-width for other pair (master eq.): 0.100000 T
Well case, in-plane lifetime T_y: 0.341 ns
Well case, half-width (master eq.): 0.0871 T
Well case, lifetime read from width: 0.297 ns
Well case, reading above T_z by: 14.8 %
Field misalignment: 1.0 degree
Spin along misaligned field: 0.00175 (units of hbar)
Polarisation ratio left at high field: 3.06e-04
Field of fully polarised nuclei (rough): 5.0 T
Nuclear polarisation, upper limit: 0.58 %
Nuclear field, upper limit: 29 mT
Nuclear field / half-width: 29 %
Temperature: 10 K
Thermal spin along field: 0.00074 (units of hbar)
Mobility: 3000 cm^2/(V s)
Cyclotron angle between collisions: 0.030 rad
Its square (relative change of relaxation): 9.0e-04
Room-temperature g magnitude (rough): 0.30
T_s for same width with that g: 0.38 ns
```
